# Does UHF give the singlet state of dissociated H2?: verification in Python

```python
# Result under test: the UHF determinant of stretched H2, with an up electron
# in orbital a and a down electron in orbital b, overlap S = <a|b>, has
#   <S^2> = 1 - S^2, singlet weight (1+S^2)/2, triplet weight (1-S^2)/2.
# At dissociation S -> 0: the energy is that of two atoms, but the state is an
# equal superposition of singlet and triplet with a nonzero spin density.
# pair[p,q]: amplitude for the up electron in p and the down electron in q,
# where p and q are Loewdin-orthogonalised basis functions.
# All quantities are in Hartree atomic units unless a label says otherwise.
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, scf

BASIS = "cc-pvtz"
DISTANCES = [1.4, 3.0, 5.0, 10.0, 20.0]
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
SPIN = [np.array([[0, 1], [1, 0]], complex) / 2,
        np.array([[0, -1j], [1j, 0]], complex) / 2,
        np.array([[1, 0], [0, -1]], complex) / 2]


def full_wavefunction(pair):
    """Antisymmetric Psi[p, spin1, q, spin2] of a normalised pair function."""
    n = len(pair)
    psi = np.zeros((n, 2, n, 2), complex)
    psi[:, 0, :, 1] = pair / np.sqrt(2)
    psi[:, 1, :, 0] = -pair.T / np.sqrt(2)
    return psi


def spin_squared(pair):
    """<S^2> as the sum of the squared norms of S_k Psi."""
    psi = full_wavefunction(pair)
    total = 0.0
    for s in SPIN:
        image = (np.einsum("su,puqt->psqt", s, psi)
                 + np.einsum("tv,psqv->psqt", s, psi))
        total += np.sum(abs(image)**2)
    return total


def spin_correlations(pair):
    """<s1_k s2_k> for k = x, y, z."""
    psi = full_wavefunction(pair)
    values = []
    for s in SPIN:
        image = np.einsum("su,puqt->psqt", s, psi)
        image = np.einsum("tv,psqv->psqt", s, image)
        values.append(np.vdot(psi, image).real)
    return np.array(values)


def spin_density(pair, orbital_values):
    """Up density minus down density at the given points."""
    psi = full_wavefunction(pair)
    amplitude = np.einsum("gp,psqt->gsqt", orbital_values, psi)
    density = 2 * np.sum(abs(amplitude)**2, axis=(2, 3))
    return density[:, 0] - density[:, 1]


def normalised(pair):
    return pair / np.linalg.norm(pair)


def lowest_in_block(hamiltonian, n, sign):
    """Lowest state with pair.T = sign * pair (singlet +1, triplet -1)."""
    p, q = np.triu_indices(n, 0 if sign > 0 else 1)
    columns = np.zeros((n * n, len(p)))
    k = np.arange(len(p))
    columns[p * n + q, k] += 1.0
    columns[q * n + p, k] += sign
    columns /= np.linalg.norm(columns, axis=0)
    block = columns.T @ hamiltonian @ columns
    energy, vector = eigh(block, subset_by_index=[0, 0])
    return energy[0], (columns @ vector[:, 0]).reshape(n, n)


def ionic_weight(pair):
    half = len(pair) // 2
    return np.sum(pair[:half, :half]**2) + np.sum(pair[half:, half:]**2)


# One hydrogen atom: exact diagonalisation of its one-electron Hamiltonian
atom = gto.M(atom="H 0 0 0", basis=BASIS, spin=1, unit="Bohr", verbose=0)
atom_h = atom.intor("int1e_kin") + atom.intor("int1e_nuc")
atom_levels, atom_orbitals = eigh(atom_h, atom.intor("int1e_ovlp"))
atom_energy = atom_levels[0]
atom_dm = np.outer(atom_orbitals[:, 0], atom_orbitals[:, 0])
m = len(atom_dm)


def study(distance):
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, distance)]],
                basis=BASIS, unit="Bohr", verbose=0)
    n = mol.nao
    overlap = mol.intor("int1e_ovlp")
    values, vectors = eigh(overlap)
    root = vectors @ np.diag(values**0.5) @ vectors.T
    inverse_root = vectors @ np.diag(values**-0.5) @ vectors.T

    # Two-electron Hamiltonian in all products of orthogonal functions
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    h = inverse_root @ h @ inverse_root
    eri = mol.intor("int2e").reshape(n, n, n, n)
    for _ in range(4):
        eri = np.tensordot(eri, inverse_root, axes=(0, 0))
    one = np.eye(n)
    hamiltonian = (np.kron(h, one) + np.kron(one, h)
                   + eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
                   + mol.energy_nuc() * np.eye(n * n))
    hamiltonian = (hamiltonian + hamiltonian.T) / 2

    # UHF started from an up atom on the left and a down atom on the right
    start = np.zeros((2, n, n))
    start[0, :m, :m] = atom_dm
    start[1, m:, m:] = atom_dm
    uhf = scf.UHF(mol)
    rhf = scf.RHF(mol)
    for method in (uhf, rhf):
        method.chkfile = None
        method.conv_tol = 1e-12
        method.max_cycle = 200
    uhf.kernel(dm0=start)
    rhf.kernel()
    assert uhf.converged and rhf.converged
    a = root @ uhf.mo_coeff[0][:, 0]
    b = root @ uhf.mo_coeff[1][:, 0]
    g = root @ rhf.mo_coeff[:, 0]

    singlet, singlet_pair = lowest_in_block(hamiltonian, n, 1)
    triplet, triplet_pair = lowest_in_block(hamiltonian, n, -1)
    pair = np.outer(a, b)
    residual = hamiltonian @ pair.ravel() - uhf.e_tot * pair.ravel()
    points = np.array([[0, 0, 0], [0, 0, distance / 2], [0, 0, distance],
                       [0.4, 0.3, 0.7]])
    return dict(n=n, H=hamiltonian, a=a, b=b, pair=pair,
                rhf_pair=np.outer(g, g), S=a @ b,
                E_uhf=uhf.e_tot, E_rhf=rhf.e_tot,
                E_singlet=singlet, E_triplet=triplet,
                singlet_pair=singlet_pair, spread=np.linalg.norm(residual),
                orbitals=mol.eval_gto("GTOval_sph", points) @ inverse_root)


data = {R: study(R) for R in DISTANCES}

for R, d in data.items():
    pair, S = d["pair"], d["S"]
    s, t = (pair + pair.T) / 2, (pair - pair.T) / 2
    d["s"], d["t"] = s, t
    d["w_s"], d["w_t"] = np.sum(s**2), np.sum(t**2)
    d["S2"] = spin_squared(pair)
    # Weights, total spin and spin correlations against the overlap formulas
    assert abs(d["w_s"] - (1 + S**2) / 2) < 1e-10
    assert abs(d["w_t"] - (1 - S**2) / 2) < 1e-10
    assert abs(d["S2"] - (1 - S**2)) < 1e-10
    corr = spin_correlations(pair)
    assert np.allclose(corr, [-S**2 / 4, -S**2 / 4, -0.25], atol=1e-10)
    assert abs(1.5 + 2 * corr.sum() - d["S2"]) < 1e-10
    # SCF energy equals the weighted mean of the component energies
    part_s = s.ravel() @ d["H"] @ s.ravel()
    part_t = t.ravel() @ d["H"] @ t.ravel()
    assert abs(part_s + part_t - d["E_uhf"]) < 1e-9
    assert abs(s.ravel() @ d["H"] @ t.ravel()) < 1e-9
    assert d["E_singlet"] <= d["E_uhf"] + 1e-10
    if d["w_t"] > 1e-4:
        d["E_s"], d["E_t"] = part_s / d["w_s"], part_t / d["w_t"]
        assert d["E_singlet"] < d["E_s"] + 1e-10
        assert abs(spin_squared(normalised(s))) < 1e-10
        assert abs(spin_squared(normalised(t)) - 2) < 1e-10
    assert abs(spin_squared(d["rhf_pair"])) < 1e-10

# Near equilibrium UHF falls back to RHF
assert data[1.4]["S2"] < 1e-6
assert abs(data[1.4]["E_uhf"] - data[1.4]["E_rhf"]) < 1e-8

# Spin density comes only from singlet-triplet interference
mid = data[5.0]
phi = mid["orbitals"]
s, t = mid["s"], mid["t"]
uhf_spin = spin_density(mid["pair"], phi)
interference = 4 * np.sum((phi @ s) * (phi @ t), axis=1)
orbital_form = (phi @ mid["a"])**2 - (phi @ mid["b"])**2
assert np.allclose(uhf_spin, interference, atol=1e-10)
assert np.allclose(uhf_spin, orbital_form, atol=1e-10)
assert abs(uhf_spin[0]) > 0.1
assert np.allclose(spin_density(normalised(s), phi), 0, atol=1e-10)
assert np.allclose(spin_density(normalised(t), phi), 0, atol=1e-10)
assert np.allclose(spin_density(s - t, phi), -uhf_spin, atol=1e-10)
assert np.allclose(spin_density(s + 1j * t, phi), 0, atol=1e-10)

# FCI ground state at 5 bohr, found without imposing a spin symmetry
free_energy, free_vector = eigh(mid["H"], subset_by_index=[0, 0])
free_pair = free_vector[:, 0].reshape(mid["n"], mid["n"])
free_spin = spin_density(free_pair, phi)
free_corr = spin_correlations(free_pair)
assert abs(free_energy[0] - mid["E_singlet"]) < 1e-9
assert spin_squared(free_pair) < 1e-8
assert np.max(abs(free_spin)) < 1e-7
assert np.allclose(free_corr, -0.25, atol=1e-8)

# Dissociation limit
far, near = data[20.0], data[10.0]
assert abs(far["E_uhf"] - 2 * atom_energy) < 1e-8
assert abs(far["S2"] - 1) < 1e-8
assert far["E_rhf"] - far["E_singlet"] > 0.2
assert abs(ionic_weight(far["rhf_pair"]) - 0.5) < 1e-4
assert ionic_weight(far["pair"]) < 1e-8
exact_dm = 2 * far["singlet_pair"] @ far["singlet_pair"].T
uhf_dm = np.outer(far["a"], far["a"]) + np.outer(far["b"], far["b"])
density_error = np.max(abs(exact_dm - uhf_dm))
assert density_error < 1e-5

# Large-distance laws; the windows leave room for higher multipoles
# and for the small exchange splitting still present at 10 bohr
spread_ratio = near["spread"] / far["spread"]
missing_near = near["E_uhf"] - near["E_singlet"]
missing_far = far["E_uhf"] - far["E_singlet"]
missing_ratio = missing_near / missing_far
assert 7 < spread_ratio < 10
assert 50 < missing_ratio < 100

print("H2, basis", BASIS, "; functions:", far["n"])
print(f"H atom energy in this basis: {atom_energy:.8f} hartree")
print(f"two H atoms: {2 * atom_energy:.8f} hartree")
print("Energies in hartree; R in bohr")
print("   R        RHF         UHF  FCI singlet  FCI triplet")
for R, d in data.items():
    print(f"{R:5.1f} {d['E_rhf']:11.6f} {d['E_uhf']:11.6f}"
          f" {d['E_singlet']:12.6f} {d['E_triplet']:12.6f}")
print("UHF state: overlap S, <S^2> in hbar^2, weights")
print("   R         S     <S^2>   singlet   triplet")
for R, d in data.items():
    print(f"{R:5.1f} {abs(d['S']):9.6f} {abs(d['S2']):9.6f}"
          f" {d['w_s']:9.6f} {d['w_t']:9.6f}")
print("Energies of the UHF components, hartree")
print("   R     singlet part  triplet part  UHF - singlet part")
for R in (3.0, 5.0, 10.0):
    d = data[R]
    print(f"{R:5.1f} {d['E_s']:15.8f} {d['E_t']:13.8f}"
          f" {d['E_uhf'] - d['E_s']:14.3e}")
print("At R = 5 bohr: <s1k s2k> for k = x, y, z in hbar^2")
print("  UHF:", " ".join(f"{x:.6f}" for x in spin_correlations(mid["pair"])))
print("  FCI:", " ".join(f"{x:.6f}" for x in free_corr))
print("At R = 5 bohr: spin density in bohr^-3")
print(f"  UHF at left proton: {uhf_spin[0]:.6f}")
print(f"  UHF at right proton: {uhf_spin[2]:.6f}")
print(f"  FCI, largest magnitude at test points: {max(abs(free_spin)):.1e}")
far_spin = spin_density(far["pair"], far["orbitals"])
population = far["a"]**2 - far["b"]**2
print("At R = 20 bohr:")
print(f"  UHF minus two atoms: {far['E_uhf'] - 2 * atom_energy:.1e} hartree")
rhf_error = far["E_rhf"] - far["E_singlet"]
print(f"  RHF minus FCI: {rhf_error:.6f} hartree"
      f" = {rhf_error * HARTREE_EV:.3f} eV")
print(f"  UHF spin density, left proton: {far_spin[0]:.6f} bohr^-3")
print(f"  UHF spin density, right proton: {far_spin[2]:.6f} bohr^-3")
print(f"  UHF up-minus-down electrons, left atom: {population[:m].sum():.6f}")
print(f"  UHF up-minus-down electrons, right atom: {population[m:].sum():.6f}")
print(f"  ionic weight, RHF: {ionic_weight(far['rhf_pair']):.6f}")
print(f"  ionic weight, UHF: {ionic_weight(far['pair']):.6f}")
print(f"  largest density-matrix error of UHF: {density_error:.1e}")
print(f"UHF minus FCI singlet at 10 bohr: {missing_near:.3e} hartree")
print(f"UHF minus FCI singlet at 20 bohr: {missing_far:.3e} hartree")
print(f"ratio of these (R^-6 law gives {2**6}): {missing_ratio:.2f}")
print(f"UHF energy spread at 10 bohr: {near['spread']:.3e} hartree")
print(f"UHF energy spread at 20 bohr: {far['spread']:.3e} hartree")
print(f"ratio of these (R^-3 law gives {2**3}): {spread_ratio:.2f}")
print("every check passed")
```

It prints:

```
H2, basis cc-pvtz ; functions: 28
H atom energy in this basis: -0.49980981 hartree
two H atoms: -0.99961962 hartree
Energies in hartree; R in bohr
   R        RHF         UHF  FCI singlet  FCI triplet
  1.4   -1.132961   -1.132961    -1.172335    -0.779355
  3.0   -0.988591   -1.016811    -1.055263    -0.971224
  5.0   -0.857049   -1.000108    -1.002885    -0.998100
 10.0   -0.763920   -0.999620    -0.999623    -0.999622
 20.0   -0.737331   -0.999620    -0.999620    -0.999620
UHF state: overlap S, <S^2> in hbar^2, weights
   R         S     <S^2>   singlet   triplet
  1.4  1.000000  0.000000  1.000000  0.000000
  3.0  0.570573  0.674447  0.662777  0.337223
  5.0  0.121240  0.985301  0.507350  0.492650
 10.0  0.001978  0.999996  0.500002  0.499998
 20.0  0.000000  1.000000  0.500000  0.500000
Energies of the UHF components, hartree
   R     singlet part  triplet part  UHF - singlet part
  3.0     -1.04290257   -0.96552998      2.609e-02
  5.0     -1.00236235   -0.99778692      2.254e-03
 10.0     -0.99962081   -0.99961981      5.012e-07
At R = 5 bohr: <s1k s2k> for k = x, y, z in hbar^2
  UHF: -0.003675 -0.003675 -0.250000
  FCI: -0.250000 -0.250000 -0.250000
At R = 5 bohr: spin density in bohr^-3
  UHF at left proton: 0.286237
  UHF at right proton: -0.286237
  FCI, largest magnitude at test points: 1.6e-14
At R = 20 bohr:
  UHF minus two atoms: 1.3e-15 hartree
  RHF minus FCI: 0.262288 hartree = 7.137 eV
  UHF spin density, left proton: 0.287445 bohr^-3
  UHF spin density, right proton: -0.287445 bohr^-3
  UHF up-minus-down electrons, left atom: 1.000000
  UHF up-minus-down electrons, right atom: -1.000000
  ionic weight, RHF: 0.500000
  ionic weight, UHF: 0.000000
  largest density-matrix error of UHF: 2.0e-08
UHF minus FCI singlet at 10 bohr: 2.682e-06 hartree
UHF minus FCI singlet at 20 bohr: 3.337e-08 hartree
ratio of these (R^-6 law gives 64): 80.37
UHF energy spread at 10 bohr: 1.888e-03 hartree
UHF energy spread at 20 bohr: 2.321e-04 hartree
ratio of these (R^-3 law gives 8): 8.14
every check passed
```
